# Rashba splitting of the xy subband at a t2g oxide interface: a numerical check

```python
# Result under test: in a t2g interface model the lowest xy doublet has
#   H_R = alpha (k_y sigma_x - k_x sigma_y),  alpha = 2 a gamma lambda / Delta,
# for lambda << Delta and small k; to all orders in lambda the coefficient is
#   alpha_G = 2 a gamma lambda / sqrt((Delta + lambda/2)^2 + 2 lambda^2).
# Symbols: a lattice constant; lambda spin-orbit constant in lambda L.S;
# gamma inversion-breaking hopping <xy,R|H|zx,R+a y>; Delta energy of yz, zx
# above xy at k = 0; t1, t2 large and small hoppings. Energies eV, lengths nm.
# Orbital order: yz, zx, xy, each with spin up, down. qx, qy mean k_x a, k_y a.
import numpy as np
import sympy as sp
from scipy import constants as const

# ---------- angular momentum from differential operators ----------
x, y, z = sp.symbols("x y z")
monomials = [y * z, z * x, x * y]


def angular(component, f):
    u, v = [(y, z), (z, x), (x, y)][component]
    return sp.expand(-sp.I * (u * sp.diff(f, v) - v * sp.diff(f, u)))


L = np.zeros((3, 3, 3), complex)
for c in range(3):
    for j, f in enumerate(monomials):
        poly = sp.Poly(angular(c, f), x, y, z)
        for i, g in enumerate(monomials):
            L[c, i, j] = complex(poly.coeff_monomial(g))
levi = np.array([[[float(sp.LeviCivita(c, i, j)) for j in range(3)]
                  for i in range(3)] for c in range(3)])
assert np.allclose(L, 1j * levi)

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I2 = np.eye(2)
LS = 0.5 * sum(np.kron(L[c], sigma[c]) for c in range(3))
so_levels = np.linalg.eigvalsh(LS)
assert np.isclose(so_levels[-1] - so_levels[0], 1.5)


def isb(qx, qy):
    """Bloch matrix of the inversion-breaking hopping for gamma = 1."""
    m = np.zeros((3, 3), complex)
    m[2, 0] = 2j * np.sin(qx)
    m[2, 1] = 2j * np.sin(qy)
    return m + m.conj().T


# ---------- selection rules from bond integrals with a potential odd in z ----
nodes, weights = np.polynomial.hermite.hermgauss(8)
grid = np.array(np.meshgrid(nodes, nodes, nodes, indexing="ij")) / np.sqrt(2)
w3 = np.einsum("i,j,k->ijk", weights, weights, weights)
orbitals = [lambda r: r[1] * r[2], lambda r: r[2] * r[0], lambda r: r[0] * r[1]]


def bond(i, j, R):
    """<orbital i at 0| z |orbital j at R>, Gaussian orbitals exp(-r^2)."""
    shift = np.array(R, float).reshape(3, 1, 1, 1)
    r = grid + shift / 2
    value = np.sum(w3 * orbitals[i](r) * r[2] * orbitals[j](r - shift))
    return value * np.exp(-np.dot(R, R) / 2)


unit_hop = bond(2, 1, (0, 1, 0))
test_q = (0.7, -0.4)
bloch = np.zeros((3, 3), complex)
for R in [(0, 0, 0), (1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0)]:
    phase = np.exp(1j * (test_q[0] * R[0] + test_q[1] * R[1]))
    bloch += phase * np.array([[bond(i, j, R) for j in range(3)]
                               for i in range(3)])
assert abs(unit_hop) > 1e-3
assert np.allclose(bloch / unit_hop, isb(*test_q), atol=1e-10)

# ---------- example inputs (rough values, LaAlO3/SrTiO3 regime) ----------
a = 0.39            # nm
t1, t2 = 0.30, 0.03  # eV
lam, gam = 0.020, 0.010  # eV
field = 0.4         # MV/cm
density = 5e12      # 1/cm^2
mobility = 1000.0   # cm^2/(V s)
eps_r = 300.0       # relative permittivity
eg_gap = 2.0        # eV, e_g above t2g
temperature = 4.0   # K

# ---------- layered chain along z gives Delta ----------
n_layers = 50
step = field * 0.1 * a   # 1 MV/cm = 0.1 V/nm; energy step per layer in eV


def chain(t):
    off = np.ones(n_layers - 1)
    return (np.diag(2 * t + step * np.arange(1, n_layers + 1))
            - t * (np.diag(off, 1) + np.diag(off, -1)))


e_light, f_light = np.linalg.eigh(chain(t2))   # xy: small hopping along z
e_heavy, f_heavy = np.linalg.eigh(chain(t1))   # yz, zx: large hopping along z
delta = e_heavy[0] - e_light[0]
assert delta > 0


def gaps(qx, qy, d):
    """Energies of yz and zx above xy at the same wave vector."""
    return (d - 2 * (t1 - t2) * (1 - np.cos(qx)),
            d - 2 * (t1 - t2) * (1 - np.cos(qy)))


def orbital_h(qx, qy, g, d):
    cx, cy = 1 - np.cos(qx), 1 - np.cos(qy)
    levels = [d + 2 * t2 * cx + 2 * t1 * cy, d + 2 * t1 * cx + 2 * t2 * cy,
              2 * t1 * (cx + cy)]
    return np.diag(levels) + g * isb(qx, qy)


def six_band(qx, qy, l, g, d=delta):
    return np.kron(orbital_h(qx, qy, g, d), I2) + l * LS


def layered(qx, qy, l, g_profile):
    h = np.kron(np.eye(n_layers), six_band(qx, qy, l, 0.0, 0.0))
    h = h + np.kron(np.diag(g_profile), np.kron(isb(qx, qy), I2))
    for orb, t in enumerate([t1, t1, t2]):
        projector = np.zeros((3, 3))
        projector[orb, orb] = 1
        h = h + np.kron(chain(t), np.kron(projector, I2))
    return h


def splitting(h):
    e = np.linalg.eigvalsh(h)
    return e[1] - e[0]


q0 = 1e-4   # small k a for slopes


def alpha_numeric(model, *args):
    return a * splitting(model(q0, 0.0, *args)) / (2 * q0)


# ---------- tests of the six-band model ----------
# both ingredients are needed
assert splitting(six_band(0.2, 0.1, 0.0, gam)) < 1e-13
assert splitting(six_band(0.2, 0.1, lam, 0.0)) < 1e-13

# second-order splitting at finite k, general direction, weak couplings
qx, qy, weak = 0.20, 0.11, 1e-4
gap_yz, gap_zx = gaps(qx, qy, delta)
second_order = 4 * weak**2 * np.hypot(np.sin(qx) / gap_yz, np.sin(qy) / gap_zx)
exact = splitting(six_band(qx, qy, weak, weak))
# remaining error is of relative order weak/gap, about 0.2 percent
assert abs(exact / second_order - 1) < 5e-3

# linear law and its first correction -lambda/(2 Delta)
small_ratio = 1e-3
alpha_small = alpha_numeric(six_band, small_ratio * delta, gam)
deficit = 1 - alpha_small / (2 * a * gam * small_ratio)
assert abs(deficit / small_ratio - 0.5) < 0.01

# coefficient to all orders in lambda, at the example's and a large lambda
def alpha_all_orders(l):
    return 2 * a * gam * l / np.sqrt((delta + l / 2)**2 + 2 * l**2)


for l in (lam, 5 * lam):
    assert abs(alpha_numeric(six_band, l, gam) / alpha_all_orders(l) - 1) < 1e-4

# cubic term along x for weak couplings
q1 = 0.02
growth = (splitting(six_band(q1, 0, weak, weak)) / q1
          / (splitting(six_band(1e-3, 0, weak, weak)) / 1e-3) - 1)
cubic = (t1 - t2) / delta - 1 / 6
assert abs(growth / (q1**2 - 1e-6) / cubic - 1) < 0.02


# orbital moment created by gamma alone
def orbital_moment(q):
    v = np.linalg.eigh(orbital_h(q, 0.0, gam, delta))[1][:, 0]
    return (v.conj() @ L[1] @ v).real


assert abs(orbital_moment(1e-3) / (-4 * gam * np.sin(1e-3) / delta) - 1) < 1e-3

# ---------- example: Fermi wave vector and splittings ----------
k_f = np.sqrt(2 * np.pi * density * 1e-14)   # 1/nm
q_f = k_f * a
fermi = 2 * t1 * (1 - np.cos(q_f))
k_cross = np.arccos(1 - delta / (2 * (t1 - t2))) / a
assert k_f < k_cross and fermi < e_light[1] - e_light[0]


def spin_lower(qx, qy, c):
    v = np.linalg.eigh(six_band(qx, qy, lam, gam))[1][:, 0]
    return (v.conj() @ np.kron(np.eye(3), sigma[c]) @ v).real


spin_y = spin_lower(q_f, 0.0, 1)
assert spin_y > 0 and spin_lower(0.0, q_f, 0) < 0

alpha2 = 2 * a * gam * lam / delta
alpha_g = alpha_all_orders(lam)
split_x = splitting(six_band(q_f, 0.0, lam, gam))
split_d = splitting(six_band(q_f / np.sqrt(2), q_f / np.sqrt(2), lam, gam))

# ---------- layered model ----------
uniform = np.full(n_layers, gam)
first_only = np.zeros(n_layers)
first_only[0] = gam
phi = f_light[:, 0]
resolvent_phi = np.linalg.solve(chain(t1) - e_light[0] * np.eye(n_layers), phi)


def alpha_layer_formula(profile, l):
    return 2 * a * l * np.dot(phi * profile, resolvent_phi)


for profile in (uniform, first_only):
    ratio = (alpha_numeric(layered, weak, profile)
             / alpha_layer_formula(profile, weak))
    assert abs(ratio - 1) < 5e-3   # remaining error of order weak/Delta

overlap2 = np.dot(phi, f_heavy[:, 0])**2
alpha_layer2 = alpha_layer_formula(uniform, lam)
alpha_layer = alpha_numeric(layered, lam, uniform)
alpha_first = alpha_numeric(layered, lam, first_only)
split_layer = splitting(layered(q_f, 0.0, lam, uniform))

# ---------- other neglected effects ----------
hbar, qe, me = const.hbar, const.e, const.m_e
mass = hbar**2 / (2 * t1 * qe * (a * 1e-9)**2)
tau = mobility * 1e-4 * mass / qe
broadening = hbar / tau / qe
sheet_field = qe * density * 1e4 / (const.epsilon_0 * eps_r) * 1e-8  # MV/cm
thermal = const.k * temperature / qe


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("lattice constant a", a, "nm", 2)
show("large hopping t1", t1, "eV", 2)
show("small hopping t2", t2, "eV", 2)
show("spin-orbit constant lambda", lam * 1e3, "meV", 1)
show("bulk t2g spin-orbit splitting", 1.5 * lam * 1e3, "meV", 1)
show("inversion-breaking hopping gamma", gam * 1e3, "meV", 1)
show("field", field, "MV/cm", 2)
show("potential step per layer", step * 1e3, "meV", 2)
show("sheet density", density / 1e12, "10^12 cm^-2", 1)
show("lowest xy level in the well", e_light[0] * 1e3, "meV", 2)
show("second xy level in the well", e_light[1] * 1e3, "meV", 2)
show("lowest yz/zx level in the well", e_heavy[0] * 1e3, "meV", 2)
show("orbital splitting Delta", delta * 1e3, "meV", 2)
show("lambda/Delta", lam / delta, "")
show("alpha, second order", alpha2 * 1e3, "meV nm")
show("alpha, second order", alpha2 * 1e3, "10^-12 eV m")
show("alpha, all orders in lambda", alpha_g * 1e3, "meV nm")
show("ratio all orders / second order", alpha_g / alpha2, "")
show("Fermi wave vector", k_f, "nm^-1")
show("k_F a", q_f, "")
show("xy kinetic energy at k_F along x", fermi * 1e3, "meV", 2)
show("crossing wave vector along x", k_cross, "nm^-1")
show("cubic coefficient (t1-t2)/Delta - 1/6", cubic, "")
show("splitting at k_F, 2 alpha k, second order", 2 * alpha2 * k_f * 1e3, "meV")
show("splitting at k_F, 2 alpha k, all orders", 2 * alpha_g * k_f * 1e3, "meV")
show("splitting at k_F along x, six bands", split_x * 1e3, "meV")
show("splitting at k_F along diagonal, six bands", split_d * 1e3, "meV")
show("<L_y> at k_F along x, gamma only", orbital_moment(q_f), "hbar")
show("<L_y> at k_F, linear formula", -4 * gam * q_f / delta, "hbar")
show("<sigma_y>, lower branch at k_F along x", spin_y, "")
show("squared overlap of lowest envelopes", overlap2, "")
show("alpha, layers, second order", alpha_layer2 * 1e3, "meV nm")
show("alpha, layers, full lambda", alpha_layer * 1e3, "meV nm")
show("alpha, layers, gamma in first layer only", alpha_first * 1e3, "meV nm")
show("weight of xy state in first layer", phi[0]**2, "")
show("splitting at k_F along x, layers", split_layer * 1e3, "meV")
show("assumed e_g gap", eg_gap, "eV", 1)
show("Delta / e_g gap", delta / eg_gap, "")
show("assumed relative permittivity", eps_r, "", 0)
show("field of the mobile sheet", sheet_field, "MV/cm")
show("in-plane xy mass", mass / me, "electron masses")
show("assumed mobility", mobility, "cm2/Vs", 0)
show("lifetime broadening hbar/tau", broadening * 1e3, "meV")
show("temperature", temperature, "K", 1)
show("thermal energy", thermal * 1e3, "meV")
print("no test failed")
```

Printed output:

```
lattice constant a: 0.39 nm
large hopping t1: 0.30 eV
small hopping t2: 0.03 eV
spin-orbit constant lambda: 20.0 meV
bulk t2g spin-orbit splitting: 30.0 meV
inversion-breaking hopping gamma: 10.0 meV
field: 0.40 MV/cm
potential step per layer: 15.60 meV
sheet density: 5.0 10^12 cm^-2
lowest xy level in the well: 44.23 meV
second xy level in the well: 75.48 meV
lowest yz/zx level in the well: 97.19 meV
orbital splitting Delta: 52.96 meV
lambda/Delta: 0.378
alpha, second order: 2.946 meV nm
alpha, second order: 2.946 10^-12 eV m
alpha, all orders in lambda: 2.260 meV nm
ratio all orders / second order: 0.767
Fermi wave vector: 0.560 nm^-1
k_F a: 0.219
xy kinetic energy at k_F along x: 14.28 meV
crossing wave vector along x: 1.145 nm^-1
cubic coefficient (t1-t2)/Delta - 1/6: 4.932
splitting at k_F, 2 alpha k, second order: 3.302 meV
splitting at k_F, 2 alpha k, all orders: 2.534 meV
splitting at k_F along x, six bands: 3.177 meV
splitting at k_F along diagonal, six bands: 2.721 meV
<L_y> at k_F along x, gamma only: -0.211 hbar
<L_y> at k_F, linear formula: -0.165 hbar
<sigma_y>, lower branch at k_F along x: 0.973
squared overlap of lowest envelopes: 0.466
alpha, layers, second order: 1.845 meV nm
alpha, layers, full lambda: 1.566 meV nm
alpha, layers, gamma in first layer only: 0.391 meV nm
weight of xy state in first layer: 0.386
splitting at k_F along x, layers: 2.167 meV
assumed e_g gap: 2.0 eV
Delta / e_g gap: 0.026
assumed relative permittivity: 300
field of the mobile sheet: 0.030 MV/cm
in-plane xy mass: 0.835 electron masses
assumed mobility: 1000 cm2/Vs
lifetime broadening hbar/tau: 1.386 meV
temperature: 4.0 K
thermal energy: 0.345 meV
no test failed
```
